**Tinfoil and vacuum image energies of a neutral polar molecule in a cubic cell**

The program tests that a frozen neutral molecule of dipole p in a cubic cell of edge L and volume V = L³ has tinfoil image energy −2πp²/(3V) + C/L⁵ + O(L⁻⁷), and that the vacuum surface term 2πp²/(3V) for a spherical sample cancels the L⁻³ part. Here C is the coefficient built from the dipole, quadrupole and octupole moments of the charge density. For a three-charge molecule it asserts decay powers close to 3 before the correction and 5 after it, and agreement of the corrected energy with a direct sum over a spherical cluster; both give −0.0067189 in model units at L = 4. It also asserts that the mean dipole tensor of a spherical sample vanishes, that the image charges of a conducting cavity of radius 8L around a sample of radius 6L give the uniform-field reaction energy to within 1%, and that a slab polarised along its normal has dipole energy 4πp²/(3V). For water at the RHF/aug-cc-pVDZ level in a 1 nm cell, with the symmetry axis along a cube edge and the molecular plane parallel to a cube face, the output shows a tinfoil energy of −4.536 meV, a surface term of 5.234 meV and a remainder of 0.698 meV, against C/L⁵ = 0.696 meV. Self-consistent runs in the uniform field 4πp/(3V), which leave out the higher-order part of the tinfoil image potential, are asserted to reproduce the relaxation energy −αF²/2 in that field, where α is the polarizability and F the field, and the opposite error left when the relaxed dipole is used. The shifts of the dipole with a larger basis and with MP2 correlation are printed as well.

## Numerical verification

```python
"""
Result under test (atomic units, Gaussian form of the Coulomb law):
a neutral molecule of dipole p on a simple cubic lattice (edge L, V = L^3) has
the image energy per cell
    tinfoil:           W = -2 pi p^2/(3V) + C/L^5 + O(L^-7)
    vacuum, sphere:    W + 2 pi p^2/(3V) = C/L^5 + O(L^-7)
W    : interaction of the frozen molecule with its periodic images
C    : coefficient from the fourth-order cubic harmonic of the lattice
S4   : lattice sum of P4(n_x/n)/n^5 over nonzero integer vectors n
The example is a water molecule (restricted Hartree-Fock).
"""
from math import comb, pi, sqrt, log2
import numpy as np
from scipy import constants as const
from scipy.special import erf, erfc
from scipy.spatial.distance import cdist
from pyscf import gto, scf, mp, dft


def ball(radius, with_origin=False):
    """Integer vectors of length up to radius."""
    m = int(radius)
    axis = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    n2 = np.sum(n**2, axis=1)
    keep = n2 <= radius**2
    if not with_origin:
        keep &= n2 > 0
    return n[keep].astype(float)


def regular_kernel(r, eta=2.0):
    """Periodic tinfoil Coulomb kernel minus 1/r for L = 1, by Ewald's method."""
    n = ball(5)
    n2 = np.sum(n**2, axis=1)
    waves = np.cos(2*pi*r @ n.T) @ (np.exp(-pi**2*n2/eta**2)/(pi*n2))
    dist = np.linalg.norm(r[:, None, :] + n[None, :, :], axis=2)
    images = np.sum(erfc(eta*dist)/dist, axis=1)
    d = np.maximum(np.linalg.norm(r, axis=1), 1e-9)
    return waves + images - erf(eta*d)/d - pi/eta**2


def image_energy(q, x, L):
    """Tinfoil interaction energy of point charges with all their images."""
    diff = (x[:, None, :] - x[None, :, :]).reshape(-1, 3)/L
    return 0.5*np.outer(q, q).ravel() @ regular_kernel(diff)/L


lattice = ball(40)
length = np.linalg.norm(lattice, axis=1)
cosine = lattice[:, 0]/length
S4 = np.sum((35*cosine**4 - 30*cosine**2 + 3)/8/length**5)


def fifth_order_coefficient(q, x):
    """C from the moments of a neutral charge distribution."""
    def moment(powers):
        return np.sum(q*np.prod(x**np.array(powers), axis=1))
    total = 0.0
    for i in range(3):
        for k in range(5):
            a, b = [0, 0, 0], [0, 0, 0]
            a[i], b[i] = k, 4 - k
            total += 0.4*comb(4, k)*(-1)**k*moment(a)*moment(b)
    for i, j in ((0, 1), (0, 2), (1, 2)):
        for k in range(3):
            for l in range(3):
                a, b = [0, 0, 0], [0, 0, 0]
                a[i], a[j], b[i], b[j] = k, l, 2 - k, 2 - l
                total -= (1.2*comb(2, k)*comb(2, l)*(-1)**(k + l)
                          * moment(a)*moment(b))
    return 0.5*2.5*S4*total


# ---- expansion of the regular kernel about the origin -----------------------
directions = np.array([[1.0, 0, 0], [1, 1, 1], [0.3, 0.5, 0.8]])
r_test = 0.1*directions/np.linalg.norm(directions, axis=1)[:, None]
k_zero = regular_kernel(np.zeros((1, 3)))[0]
k_rise = regular_kernel(r_test) - k_zero
r2 = np.sum(r_test**2, axis=1)
series = 2*pi*r2/3 + 2.5*S4*(np.sum(r_test**4, axis=1) - 0.6*r2**2)
assert np.max(np.abs(regular_kernel(r_test, 2.0)
                     - regular_kernel(r_test, 2.6))) < 1e-10
# the neglected sixth-order term is about 1e-6 at this distance
assert np.max(np.abs(k_rise - series)) < 2e-6

# ---- three-charge molecule: power law, coefficient, direct vacuum sum -------
q3 = np.array([0.7, -1.1, 0.4])
x3 = np.array([[0, 0, 0], [0.9, 0.2, -0.1], [-0.6, 0.2, 0.3]])
p3_squared = np.sum((q3 @ x3)**2)


def corrected(L):
    return image_energy(q3, x3, L) + 2*pi*p3_squared/(3*L**3)


slope_raw = log2(image_energy(q3, x3, 20.)/image_energy(q3, x3, 40.))
slope_corrected = log2(corrected(10.)/corrected(20.))
C3 = fifth_order_coefficient(q3, x3)
C3_measured = corrected(20.)*20.**5
assert abs(slope_raw - 3) < 0.05
assert abs(slope_corrected - 5) < 0.05
assert abs(C3_measured/C3 - 1) < 0.01

L_direct = 4.0
sites = L_direct*ball(30)
vacuum_direct = 0.0
for i in range(3):
    for j in range(3):
        gap = np.linalg.norm(sites + x3[i] - x3[j], axis=1)
        vacuum_direct += 0.5*q3[i]*q3[j]*np.sum(1/gap)
vacuum_formula = corrected(L_direct)
assert abs(vacuum_direct/vacuum_formula - 1) < 1e-3


# ---- dipole tensor of finite samples: cubic symmetry makes it vanish --------
def mean_dipole_tensor(points):
    d = (points[:, None, :] - points[None, :, :]).reshape(-1, 3)
    d = d[np.sum(d**2, axis=1) > 0]
    s = np.linalg.norm(d, axis=1)
    tensor = np.eye(3)*np.sum(s**-3) - 3*(d/s[:, None]**5).T @ d
    return 0.5*tensor/len(points)


sphere_tensor = mean_dipole_tensor(ball(4, True))
block = ball(7, True)
flat = block[(np.abs(block[:, 0]) <= 4) & (np.abs(block[:, 1]) <= 4)
             & (np.abs(block[:, 2]) <= 1)]
flat_tensor = mean_dipole_tensor(flat)
assert np.max(np.abs(sphere_tensor)) < 1e-10
assert flat_tensor[2, 2] > 0.1

# ---- conductor around the sample: full image-charge kernel ------------------
centres = ball(6, True)
cavity = 8.0
half = np.array([0, 0, 0.05])
charge = np.concatenate([np.ones(len(centres)), -np.ones(len(centres))])
place = np.vstack([centres + half, centres - half])
s2 = np.sum(place**2, axis=1)
reaction = -1/np.sqrt(np.outer(s2, s2)/cavity**2 - 2*place @ place.T + cavity**2)
reaction_energy = 0.5*charge @ reaction @ charge/len(centres)/0.1**2
uniform_field_energy = -0.5*len(centres)/cavity**3
assert abs(reaction_energy/uniform_field_energy - 1) < 0.01

# ---- slab polarised along its normal: direct sum over planes ----------------
R_disc = 300
axis = np.arange(-R_disc, R_disc + 1.0)
rho2 = (axis[:, None]**2 + axis[None, :]**2).ravel()
rho2 = rho2[(rho2 <= R_disc**2)]
slab_energy = 0.0
for h in range(-3, 4):
    s = rho2[rho2 > 0] if h == 0 else rho2
    slab_energy += 0.5*np.sum((s - 2*h**2)/(s + h**2)**2.5)
    slab_energy += pi*R_disc**2/(R_disc**2 + h**2)**1.5  # continuum tail
slab_formula = -2*pi/3 + 2*pi
assert abs(slab_energy - slab_formula) < 1e-4

# ---- water molecule ---------------------------------------------------------
bohr = const.physical_constants["Bohr radius"][0]*1e9            # nm
hartree = const.physical_constants["Hartree energy in eV"][0]*1e3  # meV
field_unit = hartree*1e-3/bohr*10                                # MV/cm
coulomb = const.e/(4*pi*const.epsilon_0)*1e9                     # eV nm
debye_per_enm = const.e*1e-9/(1e-21/const.c)
bond, angle = 0.096, 104.5
theta = np.radians(angle/2)
y_h, z_h = bond*np.sin(theta)/bohr, bond*np.cos(theta)/bohr
geometry = [["O", (0, 0, 0)], ["H", (0, y_h, z_h)], ["H", (0, -y_h, z_h)]]


def hartree_fock(basis, field=0.0):
    """Molecule in a uniform field along z: total energy and dipole."""
    mol = gto.M(atom=geometry, basis=basis, unit="Bohr", verbose=0)
    with mol.with_common_orig((0, 0, 0)):
        z = mol.intor("int1e_r")[2]
    mf = scf.RHF(mol)
    core = mf.get_hcore() + field*z
    mf.get_hcore = lambda *args, **kwargs: core
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    dipole = nuclear - np.sum(mf.make_rdm1()*z)
    return mf, mf.e_tot - field*nuclear, dipole


small, large = "aug-cc-pvdz", "aug-cc-pvtz"
mf0, e0, p0 = hartree_fock(small)
p_large = hartree_fock(large)[2]
step = 0.002
mf_up, e_up, p_up = hartree_fock(small, step)
mf_dn, e_dn, p_dn = hartree_fock(small, -step)
alpha = (p_up - p_dn)/(2*step)
assert abs(-(e_up - e_dn)/(2*step) - p0) < 1e-3
corr_up = mp.MP2(mf_up).kernel()[0]
corr_dn = mp.MP2(mf_dn).kernel()[0]
p_mp2 = -(e_up + corr_up - e_dn - corr_dn)/(2*step)

# density as a neutral cloud of quadrature charges
mol = mf0.mol
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = {"O": (35, 194), "H": (20, 110)}
grid.prune = None
grid.build()
density = dft.numint.eval_rho(mol, dft.numint.eval_ao(mol, grid.coords),
                              mf0.make_rdm1())
electrons = grid.weights*density
keep = np.abs(electrons) > 1e-10
electrons = electrons[keep]*mol.nelectron/np.sum(electrons[keep])
cloud_q = np.concatenate([mol.atom_charges(), -electrons])
cloud_x = np.vstack([mol.atom_coords(), grid.coords[keep]])
p_cloud = cloud_q @ cloud_x[:, 2]
assert abs(p_cloud/p0 - 1) < 0.01

omega = 0.4  # inverse bohr; short-range part of the images is negligible
self_energy = 0.0
for start in range(0, len(cloud_q), 500):
    qb = cloud_q[start:start + 500]
    d = np.maximum(cdist(cloud_x[start:start + 500], cloud_x[start:]), 1e-9)
    row = qb @ (erf(omega*d)/d)
    m = len(qb)
    self_energy += 0.5*row[:m] @ qb + row[m:] @ cloud_q[start + m:]


def cloud_image_energy(L):
    """Reciprocal tinfoil sum minus the isolated long-range self-energy."""
    top = int(np.ceil(2*omega*5.5*L/(2*pi)))
    n = np.arange(-top, top + 1)
    ex, ey, ez = (np.exp(2j*pi/L*np.outer(n, cloud_x[:, i])) for i in range(3))
    total = 0.0
    for nx in range(top + 1):
        amplitude = (ey*(cloud_q*ex[nx + top])) @ ez.T
        g2 = (2*pi/L)**2*(nx**2 + n[:, None]**2 + n[None, :]**2)
        if nx == 0:
            g2[top, top] = np.inf
        term = np.sum(np.abs(amplitude)**2*np.exp(-g2/(4*omega**2))/g2)
        total += term if nx == 0 else 2*term
    return 2*pi/L**3*total - self_energy


C_water = fifth_order_coefficient(cloud_q, cloud_x)
edges = [1.0, 1.5, 2.0]
table = []
for edge in edges:
    L = edge/bohr
    tinfoil = cloud_image_energy(L)
    surface = 2*pi*p_cloud**2/(3*L**3)
    table.append([tinfoil, surface, tinfoil + surface, C_water/L**5])
table = np.array(table)
assert abs(table[0, 2]) < 0.25*table[0, 1]
assert abs(table[2, 2]) < 0.05*table[2, 1]
assert abs(table[0, 2] - table[0, 3]) < 1e-2*table[0, 1]
assert abs(table[2, 2] - table[2, 3]) < 1e-3*table[2, 1]

# relaxation in the uniform dipole-order tinfoil field of the smallest cell
k_field = 4*pi/3/(edges[0]/bohr)**3
field0 = k_field*p0
field = field0
for _ in range(2):
    _, e_field, p_relaxed = hartree_fock(small, field)
    internal = e_field + p_relaxed*field
    field = k_field*p_relaxed
total_tinfoil = internal - 0.5*k_field*p_relaxed**2
relaxation = total_tinfoil - (e0 - 0.5*k_field*p0**2)
left_over = total_tinfoil + 0.5*k_field*p_relaxed**2 - e0
relax_formula = 0.5*alpha*field0**2
assert abs(relaxation/(-relax_formula) - 1) < 0.03
assert abs(left_over/relax_formula - 1) < 0.03

# engineering-unit evaluation of the main term
p_nm = p0*bohr
surface_nm = 2*pi/3*coulomb*p_nm**2/edges[0]**3*1e3
assert abs(surface_nm/(0.5*k_field*p0**2*hartree) - 1) < 1e-6

print("LATTICE TESTS (lengths, charges and energies in model units)")
print(f"lattice sum S4 = {S4:.5f}")
print(f"three-charge molecule: p^2 = {p3_squared:.4f}")
print(f"decay power, tinfoil energy (L=20,40) = {slope_raw:.4f}")
print(f"decay power, corrected energy (L=10,20) = {slope_corrected:.4f}")
print(f"C from moments = {C3:.4f}, from energy at L=20 = {C3_measured:.4f}")
print(f"L=4: tinfoil energy = {image_energy(q3, x3, L_direct):.6f}")
print(f"L=4: surface term = {2*pi*p3_squared/(3*L_direct**3):.6f}")
print(f"L=4: tinfoil + surface term = {vacuum_formula:.7f}")
print(f"L=4: direct spherical sum = {vacuum_direct:.7f}")
print(f"largest mean dipole-tensor entry, sphere = "
      f"{np.max(np.abs(sphere_tensor)):.1e}")
print(f"normal entry, flat 9x9x3 box = {flat_tensor[2, 2]:.4f}")
print(f"cavity: cells = {len(centres)}, radius = {cavity:.1f} L")
print(f"reaction energy/cell, image charges = {reaction_energy:.5f} p^2/V")
print(f"reaction energy/cell, uniform field = {uniform_field_energy:.5f} p^2/V")
print(f"filled-cavity limit = {-2*pi/3:.5f} p^2/V")
print(f"slab, normal dipoles: direct = {slab_energy:.5f} p^2/V")
print(f"slab, normal dipoles: formula = {slab_formula:.5f} p^2/V")
print("WATER MOLECULE, RHF/aug-cc-pVDZ")
print(f"O-H length = {bond:.3f} nm, H-O-H angle = {angle:.1f} degrees")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"dipole = {p_nm:.5f} e nm = {p_nm*debye_per_enm:.3f} debye")
print(f"basis shift of dipole (to aug-cc-pVTZ) = {(p_large-p0)*bohr:.5f} e nm")
print(f"MP2 shift of dipole = {(p_mp2-p0)*bohr:.5f} e nm")
print(f"dipole of quadrature cloud = {p_cloud*bohr:.5f} e nm")
print(f"number of cloud charges = {len(cloud_q)}")
print(f"surface term, 1 nm cell, analytic dipole = {surface_nm:.4f} meV")
print(f"same with aug-cc-pVTZ dipole = {surface_nm*(p_large/p0)**2:.4f} meV")
print(f"same with MP2 dipole = {surface_nm*(p_mp2/p0)**2:.4f} meV")
print(f"C = {C_water*hartree*bohr**5:.5f} meV nm^5")
print("cloud energies in meV: tinfoil, surface term, sum, C/L^5")
for edge, line in zip(edges, table*hartree):
    print(f"L = {edge:.1f} nm: " + ", ".join(f"{v:.5f}" for v in line))
print(f"polarizability along axis = {alpha*bohr**3:.6f} nm^3")
print(f"dipole-order tinfoil field, 1 nm cell = {field0*field_unit:.4f} MV/cm")
print(f"relaxation energy, dipole-order field = {relaxation*hartree:.5f} meV")
print(f"half alpha F^2 = {relax_formula*hartree:.5f} meV")
print(f"error left with relaxed dipole = {left_over*hartree:.5f} meV")
print("no test failed")
```

It prints:

```
LATTICE TESTS (lengths, charges and energies in model units)
lattice sum S4 = 3.10823
three-charge molecule: p^2 = 1.5854
decay power, tinfoil energy (L=20,40) = 3.0055
decay power, corrected energy (L=10,20) = 5.0023
C from moments = -6.7726, from energy at L=20 = -6.7760
L=4: tinfoil energy = -0.058601
L=4: surface term = 0.051882
L=4: tinfoil + surface term = -0.0067189
L=4: direct spherical sum = -0.0067189
largest mean dipole-tensor entry, sphere = 1.1e-12
normal entry, flat 9x9x3 box = 1.6815
cavity: cells = 925, radius = 8.0 L
reaction energy/cell, image charges = -0.90393 p^2/V
reaction energy/cell, uniform field = -0.90332 p^2/V
filled-cavity limit = -2.09440 p^2/V
slab, normal dipoles: direct = 4.18878 p^2/V
slab, normal dipoles: formula = 4.18879 p^2/V
WATER MOLECULE, RHF/aug-cc-pVDZ
O-H length = 0.096 nm, H-O-H angle = 104.5 degrees
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
dipole = 0.04166 e nm = 2.001 debye
basis shift of dipole (to aug-cc-pVTZ) = -0.00033 e nm
MP2 shift of dipole = -0.00276 e nm
dipole of quadrature cloud = 0.04166 e nm
number of cloud charges = 10366
surface term, 1 nm cell, analytic dipole = 5.2344 meV
same with aug-cc-pVTZ dipole = 5.1510 meV
same with MP2 dipole = 4.5641 meV
C = 0.69635 meV nm^5
cloud energies in meV: tinfoil, surface term, sum, C/L^5
L = 1.0 nm: -4.53572, 5.23405, 0.69834, 0.69635
L = 1.5 nm: -1.45903, 1.55083, 0.09180, 0.09170
L = 2.0 nm: -0.63248, 0.65426, 0.02177, 0.02176
polarizability along axis = 0.001198 nm^3
dipole-order tinfoil field, 1 nm cell = 2.5129 MV/cm
relaxation energy, dipole-order field = -0.02639 meV
half alpha F^2 = 0.02626 meV
error left with relaxed dipole = 0.02652 meV
no test failed
```
